# Kick-Out Diffusion of Gold Limited by Outdiffusion of Silicon Self-Interstitials

**Q:** Substitutional gold sits on a lattice site and hardly moves. How can it have a diffusivity at all, let alone one that depends on concentration?

**A:** The diffusivity belongs to the spreading of the concentration, not to jumps of the substitutional atom. Gold travels as a fast interstitial, Au$_i$, and becomes substitutional, Au$_s$, by pushing a silicon atom off its site:

$$\mathrm{Au}_i \rightleftharpoons \mathrm{Au}_s + I .$$

Here $I$ is a silicon self-interstitial. Let $C_i$, $C_s$ and $C_I$ be the three concentrations, $D_i$ and $D_I$ the diffusivities of the mobile species, and $R$ the net rate of the reaction from left to right. Diffusion runs along $x$, the normal of a wafer. With primes for $x$ derivatives,

$$\partial_t C_s=R,\quad \partial_t C_I=D_I C_I''+R,\quad \partial_t C_i=D_i C_i''-R .$$

An effective diffusivity exists if these balances reduce to

$$\partial_t C_s=\partial_x\left(D_{\rm eff}\,\partial_x C_s\right).$$

Whether they do, and what $D_{\rm eff}$ then is, must be derived.

**Q:** You have an unknown reaction rate in every line. Must you know it?

**A:** Not if the reaction is fast. First eliminate $R$ by subtracting the second balance from the first:

$$\partial_t(C_s-C_I)=-D_I C_I'' . \tag{1}$$

Each new Au$_s$ brings one new $I$, so $C_s-C_I$ can change only where self-interstitials flow in or out. Adding the second and third balances removes $R$ again:

$$\partial_t(C_i+C_I)=(D_iC_i+D_IC_I)'' . \tag{2}$$

A fast reaction also keeps local equilibrium. The forward rate is proportional to $C_i$ and the backward rate to $C_sC_I$, so $C_sC_I/C_i$ keeps its equilibrium value. Dividing each concentration by its equilibrium value, $c=C/C^{\rm eq}$, gives

$$c_i=c_s c_I . \tag{3}$$

**Q:** "Fast" compared with what?

**A:** Compared with the diffusion time and, in space, with the width of the profile. If $I$ reacts with Au$_s$ whenever it comes within a radius $a$, the backward rate constant is $4\pi aD_I$, and an $I$ survives for about $1/(4\pi aD_IC_s)$. In that time it moves about

$$\ell=\sqrt{D_I/(4\pi aD_IC_s)}=(4\pi aC_s)^{-1/2}.$$

For $a=5$ Å and $C_s=7\times10^{14}$ cm$^{-3}$, $\ell$ is about 0.5 µm, small against a wafer hundreds of micrometres thick. This assumes no extra reaction barrier; a high one would lengthen $\ell$ and could spoil equation (3).

**Q:** You still have three concentrations and only one relation between them. Why should $C_I$ be a function of $C_s$ alone?

**A:** Equation (2) supplies the second relation. After a short initial filling with interstitial gold, the stored amounts of the mobile species change little while much more gold accumulates as Au$_s$. Neglecting the left side of (2) gives

$$(D_iC_i+D_IC_I)''=0 .$$

The first derivative of the bracket is therefore constant across the wafer. Both faces are treated alike, so this derivative vanishes at the midplane and hence everywhere, and the bracket equals its surface value. I take both mobile species to be in equilibrium at the surfaces, $c_i=c_I=1$:

$$D_iC_i+D_IC_I=D_iC_i^{\rm eq}+D_IC_I^{\rm eq}.$$

Divide by $D_iC_i^{\rm eq}$ and define

$$r=\frac{D_IC_I^{\rm eq}}{D_iC_i^{\rm eq}} .$$

Then $c_i+r c_I=1+r$. Replacing $c_i$ by $c_sc_I$ from (3) gives $(c_s+r)c_I=1+r$, or

$$c_I=\frac{1+r}{c_s+r}. \tag{4}$$

The ratio $r$ compares the capacity of self-interstitials to leave with that of interstitial gold to enter. A small $r$ means that gold is plentiful and $I$ has difficulty leaving.

**Q:** Then produce the diffusivity, and keep an eye on the sign. Equation (1) has a minus sign in front of its diffusion term.

**A:** Neglect $\partial_tC_I$ beside $\partial_tC_s$ in (1), and apply the chain rule to $C_I=C_I^{\rm eq}c_I(c_s)$:

$$\partial_tC_s=-D_IC_I^{\rm eq}\,\partial_x\left(\frac{dc_I}{dc_s}\frac{\partial_xC_s}{C_s^{\rm eq}}\right).$$

Differentiating (4) gives $dc_I/dc_s=-(1+r)/(c_s+r)^2$. The two minus signs cancel, so

$$D_{\rm eff}=\frac{D_IC_I^{\rm eq}}{C_s^{\rm eq}}\,\frac{1+r}{(c_s+r)^2}. \tag{5}$$

For $r\ll c_s$, which also implies $r\ll1$ because $c_s\le1$ here, this becomes

$$D_{\rm eff}=\frac{D_IC_I^{\rm eq}}{C_s^{\rm eq}c_s^2}=\frac{D_IC_I^{\rm eq}C_s^{\rm eq}}{C_s^2}. \tag{6}$$

That is the inverse-square law. In this limit $c_i\approx1$, so mass action makes $C_I$ proportional to $1/C_s$. The square comes from the gradient of this reciprocal: a given gradient of gold drives a weaker outflow of $I$ where gold is abundant.

**Q:** Suppose gold supply is the bottleneck instead. Does the square survive?

**A:** No. For $r\gg1$ the last factor in (5) tends to $1/r$, and

$$D_{\rm eff}\to\frac{D_IC_I^{\rm eq}}{rC_s^{\rm eq}}=\frac{D_iC_i^{\rm eq}}{C_s^{\rm eq}},$$

which is constant. Between the limits the local power of concentration is

$$\frac{d\ln D_{\rm eff}}{d\ln c_s}=-\frac{2c_s}{c_s+r}.$$

It is near $-2$ for $r\ll c_s$ and near zero for $r\gg c_s$.

**Q:** Equation (6) diverges as $C_s$ goes to zero. A wafer starts without gold. Is its diffusivity infinite at the start?

**A:** No. Equation (6) makes two approximations that fail there. It drops $r$, although (5) is finite at $c_s=0$, and it neglects the storage of $I$. With $K=C_s^{\rm eq}C_I^{\rm eq}$, storage is the first to matter as $C_s$ falls if $r\ll\sqrt K/C_s^{\rm eq}$. For such small $r$ write $C_I=K/C_s$. Keeping the stored self-interstitials in (1) gives

$$\left(1+\frac{K}{C_s^2}\right)\partial_tC_s=\partial_x\left(\frac{D_IK}{C_s^2}\,\partial_xC_s\right).$$

The extra term on the left is negligible only for $C_s\gg\sqrt K$.

Initially $C_s=0$ and $C_I=C_I^{\rm eq}$. Interstitial gold enters quickly and reacts before much $I$ can leave. If diffusion of $I$ during that filling is neglected, (1) keeps $C_s-C_I=-C_I^{\rm eq}$, while mass action with $c_i\approx1$ requires $C_sC_I=K$. Substituting $C_I=C_s+C_I^{\rm eq}$ gives

$$C_s^2+C_I^{\rm eq}C_s-K=0 .$$

For $C_I^{\rm eq}\ll C_s^{\rm eq}$ the positive root is close to $\sqrt K$. The interior therefore rises to about this value during the filling, which takes roughly a minute for the numbers used below and shows no sharp plateau, and the slow uptake described by (6) follows once $C_s$ is well above it.

**Q:** Where did you use the absence of dislocations?

**A:** In the balance for $I$, where the surfaces are the only sinks. A dislocation density $\rho$, with a capture factor of order one set to one, adds $-D_I\rho(C_I-C_I^{\rm eq})$ to it. Dense dislocations hold $c_I\approx1$, and (3) then gives $c_s=c_i$. "Dense" means that they absorb $I$ at the rate gold releases it, about $C_s^{\rm eq}/t$, with little excess: $\rho\gg C_s^{\rm eq}/(D_IC_I^{\rm eq}t)$. Adding the two gold balances, which the sink does not enter, yields

$$\partial_t(C_s+C_i)=D_iC_i''=\frac{D_iC_i^{\rm eq}}{C_s^{\rm eq}}\,C_s'' .$$

With $C_i\ll C_s$ the diffusivity is again the constant $D_iC_i^{\rm eq}/C_s^{\rm eq}$, now because self-interstitials need not reach the surface.

For a tolerable density, compare the two losses. A parabolic excess of $I$ with midplane height $h$ has curvature $-8h/L^2$ in a wafer of thickness $L$, so outdiffusion removes $8D_Ih/L^2$ and dislocations remove $D_I\rho h$. They compete when $\rho$ is of order $8/L^2$; the profile derived below, equation (8), is not a parabola and gives $2\pi/L^2$ at the midplane. "Dislocation-free" thus means $\rho\ll8/L^2$, a condition that depends on the wafer thickness.

**Q:** Silicon also has vacancies. Gold could simply drop into one.

**A:** It can, by Au$_i+V\rightleftharpoons$ Au$_s$. Local equilibrium of this reaction gives $c_ic_V=c_s$, hence $c_V=c_s$ for $c_i\approx1$: the interior is short of vacancies, and they diffuse inward. Each one filled removes a $V$ and creates an Au$_s$, so the combination free of both reaction rates is

$$\partial_t(C_s-C_I+C_V)=-D_IC_I''+D_VC_V'' .$$

Neglect storage of the point defects and insert $c_I=1/c_s$ and $c_V=c_s$:

$$D_{\rm eff}=\frac{D_IC_I^{\rm eq}}{C_s^{\rm eq}}\left(\frac1{c_s^2}+v\right),\qquad v=\frac{D_VC_V^{\rm eq}}{D_IC_I^{\rm eq}} . \tag{7}$$

The vacancy part is constant. It matters most near the surface, where $c_s$ approaches one, and is small where $vc_s^2\ll1$.

**Q:** A diffusivity is not a measurable profile. What does (6) predict for a wafer?

**A:** Let $A=D_IC_I^{\rm eq}C_s^{\rm eq}$, measure $x$ from the midplane, and use $u=1/C_s$. Then $\partial_tC_s=-u_t/u^2$ and $\partial_xC_s=-u_x/u^2$, so

$$\frac{A}{C_s^2}\,\partial_xC_s=Au^2\left(-\frac{u_x}{u^2}\right)=-Au_x .$$

The diffusion equation becomes $-u_t/u^2=-Au_{xx}$, or $u_t=Au^2u_{xx}$. Try $u=T(t)X(x)$:

$$\frac{T'}{AT^3}=XX''=-\lambda .$$

The two expressions depend on different variables, so $\lambda$ is constant; it is positive because $u$ must fall with time. The time part gives $d(T^{-2})/dt=2\lambda A$, so $T=(2\lambda At)^{-1/2}$ if the small starting concentration is neglected.

For the space part, multiply $X''=-\lambda/X$ by $2X'$ and integrate from the midplane, where $X=X_m$ and $X'=0$:

$$(X')^2=2\lambda\ln(X_m/X).$$

Set $X=X_me^{-s^2}$ with $s\ge0$ for $x\ge0$. Since $X$ falls toward the surface, $X'=-\sqrt{2\lambda}\,s$. Direct differentiation gives $X'=-2sX_me^{-s^2}\,ds/dx$. Equating the two,

$$dx=\sqrt{\frac2\lambda}\,X_me^{-s^2}ds,\qquad x=X_m\sqrt{\frac{\pi}{2\lambda}}\,\operatorname{erf}s .$$

The surface concentration is much larger than that at the midplane, so I approximate $u=0$ at $x=L/2$. There $s\to\infty$ and $\operatorname{erf}s=1$, which fixes $X_m\sqrt{\pi/(2\lambda)}=L/2$. Therefore $s=\operatorname{erf}^{-1}(2x/L)$, and the midplane value is

$$u_m=X_mT=\frac L2\sqrt{\frac{2\lambda}{\pi}}\,\frac1{\sqrt{2\lambda At}}=\frac{L}{2\sqrt{\pi At}} .$$

Returning to $C_s=1/u$,

$$C_s=C_m\exp\left\{\left[\operatorname{erf}^{-1}\left(\frac{2|x|}{L}\right)\right]^2\right\},\qquad C_m=\frac2L\sqrt{\pi At}. \tag{8}$$

This holds for $\sqrt K\ll C_m\ll C_s^{\rm eq}$ and, because (6) requires ample gold supply, for $r\ll C_m/C_s^{\rm eq}$. The profile in (8) is U-shaped and rises as $\sqrt t$ without changing shape. Its infinite surface value stands in for the finite $C_s^{\rm eq}$, so (8) is too high near the surface, wherever it gives a concentration that is not small against $C_s^{\rm eq}$. There the true concentration also rises more slowly than $\sqrt t$, because it cannot exceed $C_s^{\rm eq}$.

**Q:** Put in numbers.

**A:** Take a 500 µm wafer at 1273 K for one hour, with $C_s^{\rm eq}=10^{16}$, $C_I^{\rm eq}=10^{12}$ and $C_i^{\rm eq}=10^{14}$ cm$^{-3}$, $D_I=3\times10^{-6}$ and $D_i=3\times10^{-5}$ cm$^2$/s. Then

$$r=\frac{3\times10^{6}}{3\times10^{9}}=10^{-3},\qquad \sqrt K=10^{14}\ \mathrm{cm}^{-3},$$

and $A=3\times10^{22}$ cm$^{-4}$s$^{-1}$. With $L=0.05$ cm,

$$C_m=\frac{2}{0.05}\sqrt{\pi(3\times10^{22})(3600)}=7.4\times10^{14}\ \mathrm{cm}^{-3}.$$

This lies between the two bounds, $10^{14}$ and $10^{16}$ cm$^{-3}$, and $C_m/C_s^{\rm eq}=0.074$ is well above $r$.

**Q:** That repeats your approximations. What happens if you do not assume an effective diffusivity?

**A:** I integrated the original balances numerically, with finite reaction rates and no $D_{\rm eff}$ in them. The midplane value is $7.1\times10^{14}$ cm$^{-3}$, so (8) is 4.4% high relative to it. At a depth of 50 µm, (8) gives $1.68\times10^{15}$ against $1.55\times10^{15}$ cm$^{-3}$, about 8% high.

Part of the midplane excess can be traced. By (5), $c_s+r$ obeys the inverse-square equation with $A$ multiplied by $1+r$, so finite gold supply lowers $c_s$ by nearly $r$, or 1.4% at the midplane. I have not separated the rest; storage of $I$ and the finite surface concentration are the likely causes.

Deeper in the limiting regime (8) does better. I kept $D_IC_I^{\rm eq}$ fixed but set $C_I^{\rm eq}=10^{10}$ cm$^{-3}$ and $D_i=3\times10^{-4}$ cm$^2$/s, and stopped at 400 s. At $2x/L=0$, 0.5 and 0.8 the largest deviation from (8) was 1.9%, and the midplane concentration grew as $t^{0.504}$.

**Q:** And the inverse square itself?

**A:** The same calculation yields $D_{\rm eff}$ from its definition: the rate at which Au$_s$ accumulates between a plane and the midplane, divided by the size of the gradient at that plane. For the one-hour anneal:

| $c_s$ | Equation (6), cm$^2$/s | Full balances, cm$^2$/s |
|---|---:|---:|
| 0.15 | $1.33\times10^{-8}$ | $1.30\times10^{-8}$ |
| 0.30 | $3.33\times10^{-9}$ | $3.28\times10^{-9}$ |
| 0.60 | $8.33\times10^{-10}$ | $8.25\times10^{-10}$ |

Doubling the concentration cuts the diffusivity by nearly four. A power-law fit over $0.1<c_s<0.9$ gives the exponent $-1.99$, and the results stay within about 1.5% of (5). The last digit in the table depends on the mesh: the converged value at $c_s=0.60$ is $8.24\times10^{-10}$.

**Q:** A fit near $-2$ does not prove that outdiffusion of $I$ is the cause.

**A:** So I changed the cause. Lowering $D_i$ until $r=10$, with the other material parameters fixed, made gold supply the bottleneck. After 16 hours the fitted exponent was $-0.06$ to $-0.07$, depending on how the points are weighted, over $0.1<c_s<0.8$, and the diffusivity agreed with (5) to 1.2%.

In another run I restored $D_i$ and added $10^{10}$ dislocations per cm$^2$. After 200 s the exponent over the same range was $-0.001$, and the diffusivity was within 1.2% of the predicted constant, $3\times10^{-7}$ cm$^2$/s. This density is extreme for silicon. The bound $C_s^{\rm eq}/(D_IC_I^{\rm eq}t)$ is about $2\times10^7$ cm$^{-2}$ here: at $10^8$ cm$^{-2}$ the diffusivity is still within 5% of the constant, but at $10^7$ cm$^{-2}$ $c_I$ reaches 1.36 and the diffusivity is no longer constant. In this model the inverse square disappears when either condition behind it is removed.

For this wafer $8/L^2=3200$ cm$^{-2}$. Densities of 100 and 1000 cm$^{-2}$ raise the one-hour midplane concentration by 1.4% and 13.5%.

**Q:** Your main run left out vacancies. Was that harmless?

**A:** For the midplane, nearly so with the parameters used here; for the exponent near the surface, no. With $C_V^{\rm eq}=10^{13}$ cm$^{-3}$ and $D_V=3\times10^{-7}$ cm$^2$/s, $v=1$. Including them raises the midplane concentration by 1.3%, but changes the fitted exponent over $0.1<c_s<0.9$ to about $-1.77$ for points spread evenly in $\ln c_s$, or $-1.71$ for points spread evenly in $c_s$, because the log-log curve is no longer straight. The sum of (5) and the vacancy constant still describes the diffusivity within 1.7%. One fitted power should therefore not be read as the mechanism when $c_s$ approaches one.

**Q:** How close is all this to a real wafer, particularly one containing dissolved oxygen?

**A:** The parameters are rough typical values for gold in silicon near 1000 °C, not a calibrated set. The separate values of $D_I$ and $C_I^{\rm eq}$ are less certain than their product, which is what enters (6). The product $D_iC_i^{\rm eq}$ is uncertain too; if $D_i$ were four times smaller, so that $r=4\times10^{-3}$, (8) would be 8.7% high at the midplane. Cubic symmetry makes the diffusivities isotropic. The intrinsic carrier density is roughly $9\times10^{18}$ cm$^{-3}$ at this temperature, and $C_s^{\rm eq}$ is about 0.1% of it, so gold itself hardly shifts the Fermi level; doping comparable to that carrier density could.

Oxygen can matter much more. Dissolved oxygen that stays dissolved does not enter these balances, but precipitation as SiO$_2$ needs room. If emission of $I$ supplies all of it, the number emitted per oxygen atom is

$$\frac12\left(\frac{\Omega_{\rm SiO_2}}{\Omega_{\rm Si}}-1\right)\approx0.63 ,$$

where $\Omega$ is the volume per SiO$_2$ unit or per silicon atom. The one subtracted is the site of the silicon atom built into the oxide, and the half counts two oxygen atoms per unit. I used an oxide density of 2.2 g/cm$^3$ and a silicon lattice constant of 5.43 Å. Precipitating only $1.1\times10^{15}$ cm$^{-3}$ of oxygen then emits as many self-interstitials as the midplane gold did. Oxygen-rich wafers contain roughly $10^{18}$ cm$^{-3}$, so this is about 0.1% of their supply.

To estimate the effect, let oxygen emit $g$ self-interstitials for each one released by gold, at every place and time. The source adds $-g\,\partial_tC_s$ to the right of (1). Moving it to the left multiplies $\partial_tC_s$ by $1+g$, so $A$ becomes $A/(1+g)$ and $C_m$ is divided by $\sqrt{1+g}$. For $g=1$ the gold concentration drops by 29%. Real precipitation need not follow the gold in this way, so this is a measure of sensitivity, not a forecast.

**Q:** Could the self-interstitials themselves cluster before they escape?

**A:** The model cannot exclude it. At the midplane $c_I=14$, which gives a driving energy $k_BT\ln c_I=0.29$ eV per self-interstitial. Whether clusters form depends on their energies and nucleation, which are not treated here. Growing clusters would act as internal sinks, reduce $C_I$, and let more gold become substitutional than in the same wafer without clusters. The numerical output below lists the remaining inputs and comparisons.

## Values computed for the example and the checks

```
temperature: 1273 K
wafer thickness: 500 um
diffusion time: 3600 s
equilibrium concentration Au_s: 1.0e+16 cm^-3
equilibrium concentration I: 1.0e+12 cm^-3
equilibrium concentration Au_i: 1.0e+14 cm^-3
equilibrium concentration V: 1.0e+13 cm^-3
diffusivity I: 3.0e-06 cm^2/s
diffusivity Au_i: 3.0e-05 cm^2/s
diffusivity V: 3.0e-07 cm^2/s
capture radius: 5.0 angstrom
r: 1.00e-03 (no unit)
D_I CI_eq/Cs_eq: 3.00e-10 cm^2/s
lower bound sqrt(Cs_eq CI_eq): 1.00e+14 cm^-3
midplane Au_s, formula: 7.368e+14 cm^-3
midplane Au_s, full balances: 7.058e+14 cm^-3
midplane formula/full: 1.044
depth 150 um, formula; full: 8.454e+14; 8.088e+14 cm^-3
depth 50 um, formula; full: 1.675e+15; 1.554e+15 cm^-3
D_eff at c=0.15, 1/c^2 law; measured: 1.333e-08; 1.301e-08 cm^2/s
D_eff at c=0.30, 1/c^2 law; measured: 3.333e-09; 3.283e-09 cm^2/s
D_eff at c=0.60, 1/c^2 law; measured: 8.333e-10; 8.251e-10 cm^2/s
measured power of c, I-limited: -1.989
largest error of general D_eff: 1.50 %
limiting-regime run, time: 400 s
limiting-regime run, profile error: 1.87 %
limiting-regime run, power of time: 0.504
slow gold supply, r: 10 (no unit)
slow gold supply, power of c: -0.066
slow gold supply, D_eff error: 1.21 %
dense dislocations, density: 1e+10 cm^-2
dense dislocations, power of c: -0.001
dense dislocations, predicted D: 3.00e-07 cm^2/s
dense dislocations, D error: 1.13 %
competing density 8/L^2: 3200 cm^-2
midplane shift at 100 cm^-2: 1.4 %
midplane shift at 1000 cm^-2: 13.5 %
vacancies, D_V CV_eq/(D_I CI_eq): 1.00 (no unit)
vacancies, power of c: -1.773
vacancies, error of summed D_eff: 1.66 %
vacancies, midplane shift: 1.3 %
gold supply, r/c at midplane: 1.42 %
storage, CI/Cs at midplane: 1.98 %
I supersaturation at midplane: 14.0 (no unit)
clustering drive kT ln(c_I): 0.289 eV
intrinsic carriers, rough: 8.6e+18 cm^-3
Cs_eq/intrinsic carriers: 1.2e-03 (no unit)
I emitted per precipitated O: 0.63 (no unit)
O loss matching midplane gold: 1.1e+15 cm^-3
```
